# Spin Density Along the Electric Field on a Gapped Topological-Insulator Surface: verification in Python

```python
"""
Result under test: a gapped topological-insulator surface,
    H = hbar v (sigma_x k_y - sigma_y k_x) + Delta sigma_z,
with the Fermi level in the gap and electron charge -e, has in a field E_x
    sigma_yx = sgn(Delta) e^2/(2h),
    S_x = <sigma_x>/2 = -sgn(Delta) e E_x/(4 h v)   (units of hbar, per area).
Symbols: A = hbar v (eV nm), Delta = exchange mass (eV), k in 1/nm,
eE = force magnitude (eV/nm).  A "response" is a density of <operator>
divided by eE.  Hall conductivities are in units of e^2/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def k_grid(scale, n_radial, n_angle, k_min=0.0, k_max=np.inf):
    """Polar grid; weights contain d^2k/(2 pi)^2."""
    lo = k_min / (k_min + scale)
    hi = 1.0 if np.isinf(k_max) else k_max / (k_max + scale)
    x, w = np.polynomial.legendre.leggauss(n_radial)
    x = lo + (hi - lo) * (x + 1) / 2
    w = w * (hi - lo) / 2
    k = scale * x / (1 - x)
    w = w * k * scale / (1 - x)**2
    angle = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
    kx = np.outer(k, np.cos(angle)).ravel()
    ky = np.outer(k, np.sin(angle)).ravel()
    weight = np.repeat(w, n_angle) * (2 * np.pi / n_angle) / (2 * np.pi)**2
    return kx, ky, weight


def kubo(H, dH_dkx, operator, n_occ, weight):
    """Static interband response to E_x by diagonalization."""
    e, u = np.linalg.eigh(H)
    ud = np.conj(np.swapaxes(u, -1, -2))
    op = ud @ operator @ u
    dh = ud @ dH_dkx @ u
    gap = e[:, :n_occ, None] - e[:, None, n_occ:]
    terms = op[:, :n_occ, n_occ:] * np.swapaxes(dh[:, n_occ:, :n_occ], 1, 2)
    return np.sum(weight * np.sum(-2 * np.imag(terms) / gap**2, axis=(1, 2)))


def build(kx, ky, HX, HY, H0):
    return kx[:, None, None] * HX + ky[:, None, None] * HY + H0


def precession_response(d, dd_dkx):
    """Pseudospin response per k from the precession equation."""
    length = np.sqrt(np.sum(d**2, axis=-1))
    return -np.cross(d, dd_dkx) / (2 * length[..., None]**3)


# ---------------- example inputs (illustrative values) ----------------
v = 5.0e5              # m/s
Delta = 0.030          # eV
E_field = 1.0e3        # V/m
M_s = 1.0e4            # A/m
t_mag = 2.0            # nm
E_cut = 0.20           # eV, where the surface band meets bulk bands
warp = 0.25            # eV nm^3
temperature = 30.0     # K
mu_off = 0.060         # eV, a misplaced Fermi level
sigma_xx = 0.05        # e^2/h, residual conduction of one face
A = const.hbar * v / const.e * 1e9
eE = E_field * 1e-9
kB = const.k / const.e
HX, HY = -A * SY, A * SX
ideal = -1 / (4 * np.pi * A)

# ---------------- spin response by diagonalization ----------------
full = k_grid(Delta / A, 60, 16)
spin_x = {}
for sign in (1, -1):
    H = build(full[0], full[1], HX, HY, sign * Delta * SZ)
    spin_x[sign] = kubo(H, HX, SX, 1, full[2])
    assert abs(spin_x[sign] / (sign * ideal) - 1) < 1e-7
    for other in (SY, SZ):
        assert abs(kubo(H, HX, other, 1, full[2])) < 1e-7 * abs(ideal)
H = build(full[0], full[1], HX, HY, 3 * Delta * SZ)
assert abs(kubo(H, HX, SX, 1, full[2]) / ideal - 1) < 1e-6


# ---------------- Hall response from a Berry phase around a loop -------
def loop_hall(mass, edge_energy):
    radius = np.sqrt(edge_energy**2 - mass**2) / A
    a = np.arange(4000) * 2 * np.pi / 4000
    Hl = build(radius * np.cos(a), radius * np.sin(a), HX, HY, mass * SZ)
    u = np.linalg.eigh(Hl)[1][:, :, 0]
    overlap = np.sum(np.conj(u) * np.roll(u, -1, axis=0), axis=1)
    return -np.angle(np.prod(overlap / abs(overlap))) / (2 * np.pi)


hall_loop = loop_hall(Delta, 1000 * Delta)
assert abs(hall_loop - 0.5) < 1e-3          # finite loop: 1/1000 missing
assert abs(loop_hall(-Delta, 1000 * Delta) + 0.5) < 1e-3
spin_from_hall = -hall_loop / (2 * np.pi * A)
assert abs(spin_from_hall / spin_x[1] - 1) < 2e-3

# velocity and spin: slope of the band energy against <sigma_y>
kx0, ky0, step = 0.13, 0.07, 1e-4
band = [np.linalg.eigvalsh(q * HX + ky0 * HY + Delta * SZ)[1]
        for q in (kx0 - step, kx0 + step)]
u_up = np.linalg.eigh(kx0 * HX + ky0 * HY + Delta * SZ)[1][:, 1]
slope = (band[1] - band[0]) / (2 * step)
assert abs(slope + A * np.real(np.conj(u_up) @ SY @ u_up)) < 1e-6


# ---------------- real-time evolution, units A = Delta = hbar = 1 ------
def evolve(kx_of_t, ky, t_end):
    def rhs(t, psi):
        kx = kx_of_t(t)
        return [-1j * (psi[0] + (ky + 1j * kx) * psi[1]),
                -1j * ((ky - 1j * kx) * psi[0] - psi[1])]
    start = np.linalg.eigh(ky * SX - kx_of_t(0.0) * SY + SZ)[1][:, 0]
    sol = solve_ivp(rhs, (0, t_end), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    return sol.y[:, -1]


force, ramp, ky_t = 0.002, 200.0, 0.6


def k_ramp(t):
    return 0.5 - force * (t / 2 - ramp * np.sin(np.pi * t / ramp)
                          / (2 * np.pi))


psi = evolve(k_ramp, ky_t, ramp)
spin_t = np.array([np.real(np.conj(psi) @ s @ psi) for s in (SX, SY, SZ)])
d_end = np.array([ky_t, -k_ramp(ramp), 1.0])
shift_t = (spin_t + d_end / np.linalg.norm(d_end)) / force
shift_formula = precession_response(d_end[None], np.array([[0, -1.0, 0]]))[0]
assert np.linalg.norm(shift_t - shift_formula) \
    < 0.01 * np.linalg.norm(shift_formula)

strong = 1.5
psi = evolve(lambda t: 40 - strong * t, 0.0, 80 / strong)
upper = np.linalg.eigh(40 * SY + SZ)[1][:, 1]
zener_num = abs(np.conj(upper) @ psi)**2
zener_formula = np.exp(-np.pi / strong)
assert abs(zener_num / zener_formula - 1) < 0.01

# ---------------- cutoff, Fermi level outside the gap, temperature -----
k_c = np.sqrt(E_cut**2 - Delta**2) / A
g = k_grid(Delta / A, 60, 16, k_max=k_c)
H = build(g[0], g[1], HX, HY, Delta * SZ)
cut_factor = kubo(H, HX, SX, 1, g[2]) / ideal
assert abs(cut_factor - (1 - Delta / E_cut)) < 1e-6
assert abs(2 * loop_hall(Delta, E_cut) - cut_factor) < 1e-4
# a scalar k^2 term moves the bands but not the response
curv = 0.1
H_scalar = H + (curv * (g[0]**2 + g[1]**2))[:, None, None] * I2
dH_scalar = HX + (2 * curv * g[0])[:, None, None] * I2
assert abs(kubo(H_scalar, dH_scalar, SX, 1, g[2]) / ideal
           - cut_factor) < 1e-6

k_F = np.sqrt(mu_off**2 - Delta**2) / A
g = k_grid(Delta / A, 60, 16, k_min=k_F)
H = build(g[0], g[1], HX, HY, Delta * SZ)
mu_factor = kubo(H, HX, SX, 1, g[2]) / ideal
assert abs(mu_factor - Delta / mu_off) < 1e-6


def thermal_loss(kT):
    """1 - |Delta| * integral of tanh(e/2kT)/e^2 from |Delta|."""
    def f(y):
        e = Delta + kT * y
        return 2 * kT * Delta * np.exp(-e / kT) \
            / (1 + np.exp(-e / kT)) / e**2
    return quad(f, 0, 60, epsabs=0, epsrel=1e-9)[0]


kT_test = Delta / 2
energy = np.sqrt(A**2 * (full[0]**2 + full[1]**2) + Delta**2)
H = build(full[0], full[1], HX, HY, Delta * SZ)
warm = kubo(H, HX, SX, 1, full[2] * np.tanh(energy / (2 * kT_test))) / ideal
assert abs(warm - (1 - thermal_loss(kT_test))) < 1e-5
heat_loss = thermal_loss(kB * temperature)

# ---------------- tilted magnetization: same response ----------------
tilt = np.radians(50)
g = k_grid(Delta / A, 120, 256)
H = build(g[0], g[1], HX, HY,
          Delta * (np.cos(tilt) * SZ + np.sin(tilt) * SX))
tilt_factor = kubo(H, HX, SX, 1, g[2]) / ideal
assert abs(tilt_factor - 1) < 1e-3

# ---------------- hexagonal warping ----------------
kx, ky, w = k_grid(0.3, 300, 2400)
dz = Delta + warp * (kx**3 - 3 * kx * ky**2)
d = np.stack([A * ky, -A * kx, dz], axis=-1)
zero = np.zeros_like(kx)
d_x = np.stack([zero, zero - A, 3 * warp * (kx**2 - ky**2)], axis=-1)
d_y = np.stack([zero + A, zero, -6 * warp * kx * ky], axis=-1)
assert np.sqrt(np.sum(d**2, axis=-1)).min() > Delta * (1 - 1e-6)
resp = precession_response(d, d_x)
warp_spin = np.sum(w * resp[:, 0]) / ideal
warp_hall = -2 * np.pi * np.sum(w * np.sum(resp * d_y, axis=-1))
assert abs(warp_hall - 0.5) < 2e-3
assert abs(warp_spin - 1) > 5e-3            # spin is not protected

# ---------------- two faces coupled by tunnelling ----------------
HX4, HY4 = np.kron(SZ, HX), np.kron(SZ, HY)
top, bottom = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
g = k_grid(Delta / A, 100, 16)
film = {}
for h in (0.0, 0.010, 0.050):
    H = build(g[0], g[1], HX4, HY4,
              Delta * np.kron(I2, SZ) + h * np.kron(SX, I2))
    film[h] = (kubo(H, HX4, np.kron(top, SX), 2, g[2]) / ideal,
               kubo(H, HX4, np.kron(bottom, SX), 2, g[2]) / ideal,
               -2 * np.pi * kubo(H, HX4, HY4, 2, g[2]))
    expected = (1, -1, 1) if h < Delta else (0, 0, 0)
    assert np.allclose(film[h], expected, atol=1e-5)

# ---------------- worked example ----------------
hall_current = const.e**2 / (2 * const.h) * E_field
S_density = -hall_current / (2 * const.e * v)          # 1/m^2, units of hbar
assert abs(S_density * 1e-18 / (spin_x[1] * eE / 2) - 1) < 1e-6
sigma_density = 2 * S_density
B_eff = -Delta * const.e * sigma_density / (M_s * t_mag * 1e-9)
zener_exponent = np.pi * Delta**2 / (A * eE)

print(f"Dirac velocity v = {v:.2e} m/s")
print(f"hbar v = {A:.4f} eV nm")
print(f"exchange mass Delta = {Delta*1e3:.1f} meV")
print(f"full gap 2 Delta = {2*Delta*1e3:.1f} meV")
print(f"gap frequency 2 Delta/h = {2*Delta*const.e/const.h/1e12:.2f} THz")
print(f"length hbar v/Delta = {A/Delta:.2f} nm")
print(f"electric field = {E_field/100:.1f} V/cm")
print(f"magnetization M_s = {M_s/1e3:.1f} kA/m")
print(f"magnetic layer thickness = {t_mag:.1f} nm")
print(f"Hall response from Berry loop = {hall_loop:.5f} e^2/h")
print(f"half quantum e^2/(2h) = {const.e**2/(2*const.h)*1e6:.3f} uS")
print(f"Hall sheet current = {hall_current*1e3:.3f} mA/m")
print(f"<sigma_x>/(eE), diagonalization = {spin_x[1]:.6f} 1/(eV nm)")
print(f"<sigma_x>/(eE), formula = {ideal:.6f} 1/(eV nm)")
print(f"same, Delta reversed = {spin_x[-1]:.6f} 1/(eV nm)")
print(f"spin density S_x = {S_density*1e-12:.4f} hbar/um^2")
print(f"density of <sigma_x> = {sigma_density*1e-12:.4f} 1/um^2")
print(f"effective field on magnet (isotropic exchange) = {B_eff*1e6:.2f} uT")
print(f"time evolution: spin shift x/force = {shift_t[0]:.5f} (model units)")
print(f"precession formula, same = {shift_formula[0]:.5f} (model units)")
print(f"bulk-band cutoff energy = {E_cut*1e3:.0f} meV")
print(f"spin factor with cutoff = {cut_factor:.4f}")
print(f"warping strength = {warp:.2f} eV nm^3")
print(f"spin factor with warping = {warp_spin:.4f}")
print(f"Hall response with warping = {warp_hall:.4f} e^2/h")
print(f"temperature = {temperature:.0f} K")
print(f"relative thermal loss = {heat_loss:.2e}")
print(f"misplaced Fermi level = {mu_off*1e3:.0f} meV from midgap")
print(f"intrinsic spin factor there = {mu_factor:.4f}")
print(f"Zener exponent = {zener_exponent:.0f}")
print(f"Zener test: numerical probability = {zener_num:.5f}")
print(f"Zener test: formula = {zener_formula:.5f}")
print(f"magnetization tilt tested = {np.degrees(tilt):.0f} degrees")
print(f"spin factor with tilt = {tilt_factor:.5f}")
for h, (s_top, s_bot, hall) in film.items():
    print(f"tunnelling {h*1e3:.0f} meV: spin factor top {s_top:+.4f}, "
          f"bottom {s_bot:+.4f}, film Hall {hall:+.4f} e^2/h")
print(f"residual sigma_xx = {sigma_xx:.2f} e^2/h per face")
print(f"|S across E|/|S along E| = {sigma_xx/0.5:.2f}")
print("tests ok")
```

Running it gives:

```
Dirac velocity v = 5.00e+05 m/s
hbar v = 0.3291 eV nm
exchange mass Delta = 30.0 meV
full gap 2 Delta = 60.0 meV
gap frequency 2 Delta/h = 14.51 THz
length hbar v/Delta = 10.97 nm
electric field = 10.0 V/cm
magnetization M_s = 10.0 kA/m
magnetic layer thickness = 2.0 nm
Hall response from Berry loop = 0.49950 e^2/h
half quantum e^2/(2h) = 19.370 uS
Hall sheet current = 19.370 mA/m
<sigma_x>/(eE), diagonalization = -0.241799 1/(eV nm)
<sigma_x>/(eE), formula = -0.241799 1/(eV nm)
same, Delta reversed = 0.241799 1/(eV nm)
spin density S_x = -0.1209 hbar/um^2
density of <sigma_x> = -0.2418 1/um^2
effective field on magnet (isotropic exchange) = 58.11 uT
time evolution: spin shift x/force = -0.28629 (model units)
precession formula, same = -0.28636 (model units)
bulk-band cutoff energy = 200 meV
spin factor with cutoff = 0.8500
warping strength = 0.25 eV nm^3
spin factor with warping = 0.9436
Hall response with warping = 0.5000 e^2/h
temperature = 30 K
relative thermal loss = 1.35e-06
misplaced Fermi level = 60 meV from midgap
intrinsic spin factor there = 0.5000
Zener exponent = 8591
Zener test: numerical probability = 0.12315
Zener test: formula = 0.12314
magnetization tilt tested = 50 degrees
spin factor with tilt = 1.00000
tunnelling 0 meV: spin factor top +1.0000, bottom -1.0000, film Hall +1.0000 e^2/h
tunnelling 10 meV: spin factor top +1.0000, bottom -1.0000, film Hall +1.0000 e^2/h
tunnelling 50 meV: spin factor top -0.0000, bottom +0.0000, film Hall -0.0000 e^2/h
residual sigma_xx = 0.05 e^2/h per face
|S across E|/|S along E| = 0.10
tests ok
```
